# Why alloy disorder reduces the mobility gain of strained SiGe holes: a program that tests the result

```python
"""
Result under test: mobility gain of a strained SiGe hole channel over Si,
    G = (m_si / m_sige)^2 / (1 + R),
    R = x (1 - x) dU^2 Omega c / (Xi^2 kT),
for one parabolic subband limited by acoustic phonons and alloy disorder.
x: Ge fraction; dU: difference of Ge and Si site potentials, each
weighted by the hole's Bloch function within the cell;
Omega: volume per atom; c: longitudinal elastic constant;
Xi: deformation potential; kT: thermal energy.
The rate of each channel is m S F: S is the strength of its random
potential (energy^2 volume), F the integral of |psi|^4 across the well.
Hartree atomic units are used throughout (hbar = e = m_e = 1).
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import fft2, ifft2
from scipy.integrate import quad, trapezoid
from scipy.special import roots_genlaguerre

HARTREE = sc.physical_constants["Hartree energy"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
MOBILITY_CM2 = sc.e * BOHR**2 / sc.hbar * 1e4

# Round model parameters
m_si, m_sige = 0.40, 0.25
x_ge = 0.25
delta_u = 0.025
site_volume = 140.0
deformation = 0.30
elastic = 0.006
sound = 0.004
width = 60.0
temp = 300.0
temp_cold = 200.0
rng = np.random.default_rng(12345)


def thermal_energy(temperature):
    return sc.k * temperature / HARTREE


# Closed formulas
def phonon_strength(temperature):
    return deformation**2 * thermal_energy(temperature) / elastic


alloy_strength = x_ge * (1 - x_ge) * delta_u**2 * site_volume
form_factor = 3 / (2 * width)


def formula_mobility(mass, strength):
    return 1 / (mass**2 * strength * form_factor)


def formula_gain(temperature):
    ratio = alloy_strength / phonon_strength(temperature)
    return (m_si / m_sige)**2 / (1 + ratio)


# Test: site-by-site matrix elements of random and ordered diamond alloys
lattice = (8 * site_volume)**(1 / 3)
cells = 6
area = (cells * lattice)**2
layer_sites = [[(0, 0), (.5, .5)], [(.25, .25), (.75, .75)],
               [(.5, 0), (0, .5)], [(.75, .25), (.25, .75)]]
positions, ordered = [], []
for layer, height in enumerate(np.arange(lattice / 8, width, lattice / 4)):
    for index, (u, v) in enumerate(layer_sites[layer % 4]):
        for i in range(cells):
            for j in range(cells):
                positions.append(((i + u) * lattice, (j + v) * lattice,
                                  height))
                # one site in four is Ge, in a periodic pattern
                ordered.append(float(index == 0 and layer % 4 in (0, 1)))
positions = np.array(positions)
ordered = np.array(ordered)
transfers = 2 * np.pi / (cells * lattice) * np.array(
    [(1, 0), (0, 1), (1, 1), (2, 0), (2, 1), (1, -2)])
site_density = 2 / width * np.sin(np.pi * positions[:, 2] / width)**2
waves = np.exp(1j * positions[:, :2] @ transfers.T)
site_elements = delta_u * site_volume / area * site_density[:, None] * waves
occupation = (rng.random((3000, len(positions))) < x_ge) - x_ge
elements = (occupation @ site_elements.real
            + 1j * (occupation @ site_elements.imag))
sampled = area * np.mean(abs(elements)**2, axis=0)
sample_ratio = sampled / (alloy_strength * form_factor)
# statistical error: about 2 % for each transfer, 1 % for their mean
assert abs(sample_ratio.mean() - 1) < 0.04
assert np.all(abs(sample_ratio - 1) < 0.10)
ordered_power = area * np.max(abs((ordered - x_ge) @ site_elements)**2)
assert ordered_power < 1e-12 * alloy_strength * form_factor

# Test: a site is small on the scale of the hole wavelength
site_radius = (3 * site_volume / (4 * np.pi))**(1 / 3)
q_back = 2 * np.sqrt(2 * m_sige * thermal_energy(temp))
ball = quad(lambda s: 3 * s**2 * np.sinc(q_back * site_radius * s / np.pi),
            0, 1)[0]
assert ball**2 > 0.98


# Test: momentum decay from Schroedinger dynamics in a random plane
def momentum_decay_rate(mass, alloy_step, thermal_sd, runs=30):
    """Binary half-and-half alloy plus frozen Gaussian potential, spacing 1."""
    size, start, dt, steps = 96, 18, 0.25, 160
    k = 2 * np.pi * np.fft.fftfreq(size)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    kinetic_phase = np.exp(-1j * dt * (kx**2 + ky**2) / (2 * mass))
    momentum = np.zeros(steps)
    for _ in range(runs):
        potential = alloy_step * ((rng.random((size, size)) < 0.5) - 0.5)
        potential = potential + thermal_sd * rng.normal(size=(size, size))
        kick = np.exp(-1j * dt * potential)
        state = np.zeros((size, size), complex)
        state[start, 0] = 1
        for step in range(steps):
            state = fft2(ifft2(state) * kick)
            weight = state.real**2 + state.imag**2
            momentum[step] += k @ weight.sum(axis=1)
            state *= kinetic_phase
    times = dt * np.arange(1, steps + 1)
    late = times >= 10
    return -np.polyfit(times[late], np.log(momentum[late] / runs), 1)[0]


plane_step, plane_sd = 0.24, 0.10
plane_alloy = plane_step**2 / 4
decay_cases = [(1.0, 0.0), (2.0, 0.0), (1.0, plane_sd)]
decay_results = []
for mass, sd in decay_cases:
    measured = momentum_decay_rate(mass, plane_step, sd)
    expected = mass * (plane_alloy + sd**2)
    decay_results.append((measured, expected))
    # finite samples and terms beyond weak scattering: a few per cent
    assert abs(measured / expected - 1) < 0.10, (measured, expected)


# Phonon scattering from Bose occupations and overlap integrals
def overlap_weights(well_width):
    z = np.linspace(0, well_width, 601)
    density = 2 / well_width * np.sin(np.pi * z / well_width)**2
    qz = np.linspace(-0.8, 0.8, 801)
    waves_z = np.cos(np.outer(qz, z - well_width / 2))
    overlap = trapezoid(density * waves_z, z, axis=1)
    return qz, overlap**2 * (qz[1] - qz[0]) / (2 * np.pi)


qz_grid, qz_weights = overlap_weights(width)
assert abs(qz_weights.sum() / form_factor - 1) < 1e-3
q_table = np.linspace(1e-4, 0.5, 300)


def phonon_kernel(temperature, qz, weights):
    q = np.sqrt(q_table[:, None]**2 + qz[None, :]**2)
    omega = sound * q
    mass_density = elastic / sound**2
    emission_plus_absorption = 1 / np.tanh(
        omega / (2 * thermal_energy(temperature)))
    squared = (deformation**2 * q**2 / (2 * mass_density * omega)
               * emission_plus_absorption)
    return squared @ weights


alloy_kernel = alloy_strength * qz_weights.sum() * np.ones_like(q_table)


def summed_rate(mass, energy, kernel):
    """Golden-rule sum over final states with a narrow Gaussian delta."""
    k0 = np.sqrt(2 * mass * energy)
    k = np.linspace(-1.3 * k0, 1.3 * k0, 400)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    k_abs = np.hypot(kx, ky)
    spread = 0.08 * energy
    mismatch = (k_abs**2 / (2 * mass) - energy) / spread
    delta = np.exp(-mismatch**2 / 2) / (spread * np.sqrt(2 * np.pi))
    squared = np.interp(np.hypot(kx - k0, ky), q_table, kernel)
    total = np.sum(squared * (1 - kx / k_abs) * delta)
    return 2 * np.pi * total * (k[1] - k[0])**2 / (2 * np.pi)**2


nodes, node_weights = roots_genlaguerre(6, 1)


def summed_mobility(mass, temperature, kernel):
    energies = nodes * thermal_energy(temperature)
    times = np.array([1 / summed_rate(mass, e, kernel) for e in energies])
    return node_weights @ times / node_weights.sum() / mass


def summed_gain(temperature):
    phonons = phonon_kernel(temperature, qz_grid, qz_weights)
    silicon = summed_mobility(m_si, temperature, phonons)
    alloy = summed_mobility(m_sige, temperature, phonons + alloy_kernel)
    return alloy / silicon


# Test: closed mobilities; equipartition is good to about 2 per cent here
s_ph = phonon_strength(temp)
ratio_r = alloy_strength / s_ph
phonons_room = phonon_kernel(temp, qz_grid, qz_weights)
mu_si = formula_mobility(m_si, s_ph)
mu_sige_ph = formula_mobility(m_sige, s_ph)
mu_sige_al = formula_mobility(m_sige, alloy_strength)
mu_sige = formula_mobility(m_sige, s_ph + alloy_strength)
mu_si_sum = summed_mobility(m_si, temp, phonons_room)
mu_sige_sum = summed_mobility(m_sige, temp, phonons_room + alloy_kernel)
mu_ph_sum = summed_mobility(m_sige, temp, phonons_room)
mu_al_sum = summed_mobility(m_sige, temp, alloy_kernel)
for closed, summed in [(mu_si, mu_si_sum), (mu_sige, mu_sige_sum),
                       (mu_sige_ph, mu_ph_sum), (mu_sige_al, mu_al_sum)]:
    assert abs(summed / closed - 1) < 0.04, (closed, summed)
# inverse mobilities add
assert abs(mu_sige_sum * (1 / mu_ph_sum + 1 / mu_al_sum) - 1) < 0.005

# Test: R depends neither on the mass nor on the well width
ratios = []
for well_width in (width, 1.5 * width):
    qz, weights = overlap_weights(well_width)
    phonons = phonon_kernel(temp, qz, weights)
    disorder = alloy_strength * weights.sum() * np.ones_like(q_table)
    for mass in (m_si, m_sige):
        energy = thermal_energy(temp)
        ratios.append(summed_rate(mass, energy, disorder)
                      / summed_rate(mass, energy, phonons))
assert np.all(abs(np.array(ratios) / ratio_r - 1) < 0.03)

# Test: a constant scattering time gives tau/m for a degenerate gas as well
drift = quad(lambda e: e / (4 * np.cosh((e - 3) / 2)**2), 0, 60)[0]
number = quad(lambda e: 1 / (np.exp(e - 3) + 1), 0, 60)[0]
assert abs(drift / number - 1) < 1e-6

# Test: gain at two temperatures, and break-even temperature
mass_gain = m_si / m_sige
gain = formula_gain(temp)
gain_cold = formula_gain(temp_cold)
temp_even = temp * ratio_r / (mass_gain**2 - 1)
gain_sum, gain_cold_sum = summed_gain(temp), summed_gain(temp_cold)
gain_even_sum = summed_gain(temp_even)
for closed, summed in [(gain, gain_sum), (gain_cold, gain_cold_sum),
                       (1.0, gain_even_sum)]:
    assert abs(summed / closed - 1) < 0.03, (closed, summed)
assert gain_cold_sum < gain_sum < mass_gain < mass_gain**2

# Size of a typical phonon energy, which the quasi-elastic rate neglects
qz_square = qz_weights @ qz_grid**2 / qz_weights.sum()
q_parallel_square = 8 * m_si * thermal_energy(temp)
phonon_ratio = (sound * np.sqrt(q_parallel_square + qz_square)
                / thermal_energy(temp))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Si channel mass", m_si, "m_e")
show("SiGe channel mass", m_sige, "m_e")
show("Ge fraction x", x_ge)
show("site potential difference dU", delta_u, "hartree")
show("volume per atom Omega", site_volume, "bohr^3")
show("deformation potential Xi", deformation, "hartree")
show("elastic constant c", elastic, "hartree/bohr^3")
show("sound speed", sound, "a.u.")
show("well width L", width, "bohr")
show("temperature", temp, "K")
show("thermal energy kT", thermal_energy(temp), "hartree")
show("form factor F", form_factor, "1/bohr")
show("phonon strength S_ph", s_ph, "hartree^2 bohr^3")
show("alloy strength S_al", alloy_strength, "hartree^2 bohr^3")
show("ratio R = S_al/S_ph", ratio_r)
show("Si phonon rate", m_si * s_ph * form_factor, "a.u.")
show("SiGe phonon rate", m_sige * s_ph * form_factor, "a.u.")
show("SiGe alloy rate", m_sige * alloy_strength * form_factor, "a.u.")
for name, value in [("Si mobility", mu_si),
                    ("SiGe mobility, phonons only", mu_sige_ph),
                    ("SiGe mobility, alloy only", mu_sige_al),
                    ("SiGe mobility, both", mu_sige)]:
    print(f"{name}: {value:.5g} a.u. = {value * MOBILITY_CM2:.4g} cm^2/(V s)")
show("gain at equal scattering time, m0/m1", mass_gain)
show("gain with phonons only, (m0/m1)^2", mass_gain**2)
show("gain with alloy disorder, formula", gain)
show("gain with alloy disorder, explicit sums", gain_sum)
show("cold temperature", temp_cold, "K")
show("R when cold", alloy_strength / phonon_strength(temp_cold))
show("gain when cold, formula", gain_cold)
show("gain when cold, explicit sums", gain_cold_sum)
show("break-even temperature", temp_even, "K")
show("gain at break-even, explicit sums", gain_even_sum)
show("random alloy, sampled/formula, mean", sample_ratio.mean())
show("random alloy, sampled/formula, lowest", sample_ratio.min())
show("random alloy, sampled/formula, highest", sample_ratio.max())
show("ordered alloy, scattering/random formula",
     ordered_power / (alloy_strength * form_factor), digits=1)
show("site form factor squared, backscattering at E=kT", ball**2)
show("rms phonon energy/kT, Si backscattering at E=kT", phonon_ratio, digits=2)
for (mass, sd), (measured, expected) in zip(decay_cases, decay_results):
    kind = "alloy + thermal" if sd else "alloy"
    print(f"plane, {kind}, mass {mass:.0f}: momentum decay rate "
          f"{measured:.4f}, formula {expected:.4f} (model units)")
print("no test failed")
```

Output:

```
Si channel mass: 0.4 m_e
SiGe channel mass: 0.25 m_e
Ge fraction x: 0.25
site potential difference dU: 0.025 hartree
volume per atom Omega: 140 bohr^3
deformation potential Xi: 0.3 hartree
elastic constant c: 0.006 hartree/bohr^3
sound speed: 0.004 a.u.
well width L: 60 bohr
temperature: 300 K
thermal energy kT: 0.00095 hartree
form factor F: 0.025 1/bohr
phonon strength S_ph: 0.01425 hartree^2 bohr^3
alloy strength S_al: 0.01641 hartree^2 bohr^3
ratio R = S_al/S_ph: 1.151
Si phonon rate: 0.0001425 a.u.
SiGe phonon rate: 8.907e-05 a.u.
SiGe alloy rate: 0.0001025 a.u.
Si mobility: 17543 a.u. = 746.3 cm^2/(V s)
SiGe mobility, phonons only: 44910 a.u. = 1911 cm^2/(V s)
SiGe mobility, alloy only: 39010 a.u. = 1660 cm^2/(V s)
SiGe mobility, both: 20876 a.u. = 888.2 cm^2/(V s)
gain at equal scattering time, m0/m1: 1.6
gain with phonons only, (m0/m1)^2: 2.56
gain with alloy disorder, formula: 1.19
gain with alloy disorder, explicit sums: 1.199
cold temperature: 200 K
R when cold: 1.727
gain when cold, formula: 0.9388
gain when cold, explicit sums: 0.9531
break-even temperature: 221.4 K
gain at break-even, explicit sums: 1.013
random alloy, sampled/formula, mean: 0.9968
random alloy, sampled/formula, lowest: 0.9715
random alloy, sampled/formula, highest: 1.022
ordered alloy, scattering/random formula: 7e-30
site form factor squared, backscattering at E=kT: 0.9961
rms phonon energy/kT, Si backscattering at E=kT: 0.34
plane, alloy, mass 1: momentum decay rate 0.0144, formula 0.0144 (model units)
plane, alloy, mass 2: momentum decay rate 0.0287, formula 0.0288 (model units)
plane, alloy + thermal, mass 1: momentum decay rate 0.0253, formula 0.0244 (model units)
no test failed
```
